# Relaxation-volume tensor of a neutral defect from fixed-cell residual stress: a numerical check

```python
# Result under test: for a neutral defect in a fixed periodic cell of volume V0,
# the relaxation-volume tensor is Omega = S : P with P = -V0 * (residual stress),
# S = bulk compliance.  It agrees with V0 * (strain found by direct relaxation of
# the cell with the defect's symmetry kept) up to a gap that falls as 1/N,
# N = number of host sites.  At least in the two smaller cells this symmetric freed
# structure is a saddle point: slightly displaced atoms relax to a lower one with
# xz and yz components, which the stress route lacks.  "Direct" values below belong
# to the symmetric structure, and the agreement is not shown for the lower one.
# Engine: Stillinger-Weber silicon.  Defect: <110> split self-interstitial.
# y = atomic coordinates in the undeformed frame, F = 1 + strain, x = y F.
# T = symmetric dE/dstrain divided by V0 (equals the stress at zero strain).
# Internal units: eV and angstrom.
import numpy as np
from scipy.optimize import minimize
from scipy import constants as sc

EPS, SIG, A, B = 2.1683, 2.0951, 7.049556277, 0.6022245584
GAM, CUT = 1.20, 1.80 * 2.0951
model = {"lam": 21.0}                      # angular stiffness of the potential
A0 = 4 * 2 ** (1 / 6) * SIG / np.sqrt(3)   # lattice constant
GPA = sc.e * 1e21                          # GPa per eV/A^3
ONE = np.eye(3)
ZERO = np.zeros((3, 3))
rng = np.random.default_rng(3)
norm = np.linalg.norm


def sym(m):
    return 0.5 * (m + m.T)


def pair_list(y, L):
    d = y[None] - y[:, None]
    shift = -L * np.round(d / L)
    near = norm(d + shift, axis=2) < 5.0
    np.fill_diagonal(near, False)
    i, j = np.nonzero(near)
    return i, j, shift[i, j]


def energy(y, F, pairs):
    """Energy, dE/dy and dE/dF."""
    i, j, shift = pairs
    n = len(y)
    w = y[j] - y[i] + shift
    d = w @ F
    r2 = np.einsum("ij,ij->i", d, d)
    on = r2 < (CUT - 1e-5) ** 2
    i, j, w, d, r = i[on], j[on], w[on], d[on], np.sqrt(r2[on])
    u = d / r[:, None]
    x = r - CUT
    e2 = np.exp(SIG / x)
    b = B * (SIG / r) ** 4
    E = 0.5 * EPS * A * np.sum((b - 1) * e2)
    slope = 0.5 * EPS * A * e2 * (-4 * b / r - (b - 1) * SIG / x ** 2)
    g = np.exp(GAM * SIG / x)
    dg = -g * GAM * SIG / x ** 2
    count = np.bincount(i, minlength=n)
    slot = np.arange(len(i)) - np.repeat(np.cumsum(count) - count, count)
    k = count.max()
    G = np.zeros((n, k))
    U = np.zeros((n, k, 3))
    G[i, slot] = g
    U[i, slot] = u
    c = U @ U.transpose(0, 2, 1)
    q = c + 1 / 3
    q[:, np.arange(k), np.arange(k)] = 0.0
    gq = G[:, None, :] * q
    s2 = (gq * q).sum(2)
    s1 = (gq * c).sum(2)
    v = gq @ U
    le = model["lam"] * EPS
    E += 0.5 * le * np.sum(G * s2)
    t = (slope + le * dg * s2[i, slot])[:, None] * u
    t += (2 * le * g / r)[:, None] * (v[i, slot] - s1[i, slot][:, None] * u)
    gx = np.stack([np.bincount(j, t[:, a], n) - np.bincount(i, t[:, a], n)
                   for a in range(3)], axis=1)
    return E, gx @ F.T, w.T @ t


def relax(y, L, strain=ZERO, free_cell=False, p=0.0):
    """Relax ions, and the cell too if free_cell; returns y, strain, E (+pV), T."""
    n, V = len(y), L ** 3
    scale = np.sqrt(2.0 * n)
    y, strain = y.copy(), strain.copy()
    for _ in range(2):
        pairs = pair_list(y, L)
        ref = energy(y, ONE + strain, pairs)[0]

        def objective(z):
            yy = z[:3 * n].reshape(n, 3)
            F = ONE + (sym(z[3 * n:].reshape(3, 3)) / scale if free_cell else strain)
            E, gy, W = energy(yy, F, pairs)
            if not free_cell:
                return E - ref, gy.ravel()
            vol = V * np.linalg.det(F)
            W = W + p * vol * np.linalg.inv(F).T
            return E - ref + p * vol, np.r_[gy.ravel(), sym(W).ravel() / scale]

        z0 = y.ravel()
        if free_cell:
            z0 = np.r_[z0, (strain * scale).ravel()]
        res = minimize(objective, z0, jac=True, method="L-BFGS-B",
                       options=dict(maxiter=3000, maxfun=4000, ftol=0.0,
                                    gtol=2e-6, maxcor=25))
        y = res.x[:3 * n].reshape(n, 3)
        if free_cell:
            strain = sym(res.x[3 * n:].reshape(3, 3)) / scale
    assert np.abs(objective(res.x)[1]).max() < 3e-4, "relaxation not converged"
    E, _, W = energy(y, ONE + strain, pair_list(y, L))
    return y, strain, E + p * V * np.linalg.det(ONE + strain), sym(W) / V


def crystal(m):
    fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    basis = np.vstack([fcc, fcc + 1])
    cells = np.array([[a, b, c] for a in range(m) for b in range(m) for c in range(m)])
    return (4 * cells[:, None] + basis[None]).reshape(-1, 3) * A0 / 4


def site_keys(X, L):
    rel = X - L * np.round(X / L)
    return [tuple(k) for k in np.rint(4 * rel / A0).astype(int)]


# ---------- perfect crystal: elastic constants and their tests ----------
L2 = 2 * A0
bulk = crystal(2)
_, _, E_bulk, T_bulk = relax(bulk, L2)
assert norm(T_bulk) * GPA < 1e-3
h = 1e-3
ex = np.diag([h, 0, 0])
es = np.array([[0, 0, 0], [0, 0, h], [0, h, 0]])
dTx = (relax(bulk, L2, ex)[3] - relax(bulk, L2, -ex)[3]) / (2 * h)
dTs = (relax(bulk, L2, es)[3] - relax(bulk, L2, -es)[3]) / (2 * h)
C11, C12, C44 = dTx[0, 0], dTx[1, 1], dTs[1, 2] / 2
K = (C11 + 2 * C12) / 3


def compliance(T):
    out = T / (2 * C44)
    diag = (np.diag(T) - C12 * np.trace(T) / (C11 + 2 * C12)) / (C11 - C12)
    out[np.arange(3), np.arange(3)] = diag
    return out


e_gen = 5e-4 * np.array([[1.0, 0.4, -0.3], [0.4, -0.6, 0.7], [-0.3, 0.7, 0.5]])
_, _, E_gen, T_gen = relax(bulk, L2, e_gen)
assert norm(compliance(T_gen - T_bulk) - e_gen) < 0.01 * norm(e_gen)
assert abs((E_gen - E_bulk) / (0.5 * L2 ** 3 * np.sum(e_gen * T_gen)) - 1) < 0.02

# ---------- defect in three cells: stress route and direct route ----------
data = {}
core = None
for m in (3, 2, 4):
    L = m * A0
    V = L ** 3
    X = crystal(m)[1:]                     # the site at the origin is split
    keys = site_keys(X, L)
    if core is None:
        start = np.vstack([X, [[0.85, 0.85, -0.7], [-0.85, -0.85, -0.7]]])
    else:                                  # carry the same minimum to other sizes
        moved = np.array([core[0].get(k, np.zeros(3)) for k in keys])
        start = np.vstack([X + moved, core[1]])
    start = start + 0.01 * rng.standard_normal(start.shape)
    y, _, E_fix, T_fix = relax(start, L)
    if core is None:
        core = (dict(zip(keys, y[:-2] - X)), y[-2:].copy())
    sigma = T_fix - T_bulk
    P = -V * sigma
    om_s = compliance(P)
    y_dir, strain, E_dir, T_dir = relax(y, L, free_cell=True)
    om_d = V * strain
    # stress at half the strain forward and backward along the relaxation path
    Tp = relax(y, L, 0.5 * strain)[3]
    Tm = relax(y, L, -0.5 * strain)[3]
    stiff = V * compliance(Tp - Tm) - om_d
    anharm = V * compliance(2 * (Tp + Tm - 2 * T_fix))
    N = 8 * m ** 3
    data[N] = dict(L=L, V=V, y=y, E_fix=E_fix, E_dir=E_dir, T=T_fix, sigma=sigma,
                   P=P, s=om_s, d=om_d, strain=strain, y_dir=y_dir, stiff=stiff,
                   anharm=anharm, gap=norm(om_s - om_d),
                   Ef=E_fix - (N + 1) / 64 * E_bulk)

small, mid, big = data[64], data[216], data[512]
for c in (mid, big):                       # 0.02 A^3 covers force convergence
    miss = norm(c["stiff"] + c["anharm"] - (c["s"] - c["d"]))
    assert miss < 0.2 * c["gap"] + 0.02, "gap not explained"
power = np.log(mid["gap"] / big["gap"]) / np.log(512 / 216)
assert 0.5 < power < 1.6
assert big["gap"] < 0.1 * norm(big["d"])
lim_s = (512 * big["s"] - 216 * mid["s"]) / 296
lim_d = (512 * big["d"] - 216 * mid["d"]) / 296
assert norm(lim_s - lim_d) < 0.02 * norm(lim_d)

# residual stress against finite differences of ion-relaxed energies
e_dir = np.array([[1.0, 0.5, 0.0], [0.5, 0.7, 0.0], [0.0, 0.0, 0.4]])
slope_fd = (relax(small["y"], L2, h * e_dir)[2]
            - relax(small["y"], L2, -h * e_dir)[2]) / (2 * h)
slope_T = small["V"] * np.sum(small["T"] * e_dir)
assert abs(slope_fd - slope_T) < 0.02

# repeated stress correction must reach the directly relaxed cell
eps_it, y_it, history = ZERO.copy(), mid["y"], []
for _ in range(5):
    y_it, _, _, T_it = relax(y_it, mid["L"], eps_it)
    eps_it = eps_it - compliance(T_it - T_bulk)
    history.append(norm(eps_it - mid["strain"]) / norm(mid["strain"]))
assert history[-1] < 2e-3

# energy released when the cell is freed
gain = mid["E_fix"] - mid["E_dir"]
gain_formula = np.sum(mid["P"] * mid["d"]) / (2 * mid["V"])
assert abs(gain / gain_formula - 1) < 0.1

# lattice constant 0.1 percent too large, with and without bulk subtraction
off = 1e-3 * ONE
T_off = relax(mid["y"], mid["L"], off)[3]
T_ref = relax(bulk, L2, off)[3]
err_raw = norm(-mid["V"] * T_off - mid["P"])
err_sub = norm(-mid["V"] * (T_off - T_ref) - mid["P"])
assert err_raw > 10 * err_sub

# formation volume against the pressure slope of the formation enthalpy
p = 0.2 / GPA
H = [relax(small["y_dir"], L2, small["strain"], True, s * p)[2]
     - 65 / 64 * relax(bulk, L2, ZERO, True, s * p)[2] for s in (1, -1)]
vf_slope = (H[0] - H[1]) / (2 * p)
vf_cell = small["V"] * (np.linalg.det(ONE + small["strain"]) - 65 / 64)
assert abs(vf_slope - vf_cell) < 0.1

# ---------- neglected effects ----------
# The vibrational values are rough: they are harmonic and depend on the stretch used.
MASS = 28.0855 * sc.atomic_mass


def phonon_energies(y, s):
    """Vibrational quanta (eV) at linear stretch s, zone centre of the cell."""
    y = relax(y, L2, (s - 1) * ONE)[0]
    pairs, n, step = pair_list(y, L2), len(y), 0.005
    hess = np.zeros((3 * n, 3 * n))
    for a in range(3 * n):
        dy = np.zeros(3 * n)
        dy[a] = step
        dy = dy.reshape(n, 3)
        hess[a] = (energy(y + dy, s * ONE, pairs)[1]
                   - energy(y - dy, s * ONE, pairs)[1]).ravel() / (2 * step)
    k = np.linalg.eigvalsh(sym(hess)) / s ** 2
    assert k[0] > -1e-3 and k[3] > 1e-3, "not a minimum"
    return sc.hbar * np.sqrt(k[3:] * sc.e / 1e-20 / MASS) / sc.e, k[3]


def free_energy(quanta, T):
    kT = sc.k * T / sc.e
    thermal = kT * np.log1p(-np.exp(-quanta / kT)) if T > 0 else 0.0
    return np.sum(0.5 * quanta + thermal)


stretch = (1.003, 0.997)
ph_def = [phonon_energies(small["y"], s)[0] for s in stretch]
ph_bulk = [phonon_energies(bulk, s)[0] for s in stretch]
soft = phonon_energies(small["y"], 1.0)[1]
dlnV = 3 * np.log(stretch[0] / stretch[1])
vib = {}
for T in (0, 300, 1300):
    diff = [free_energy(a, T) - free_energy(b, T) for a, b in zip(ph_def, ph_bulk)]
    vib[T] = -(diff[0] - diff[1]) / dlnV / K
lam_change = []
for f in (1.1, 0.9):
    model["lam"] = 21.0 * f
    st = relax(small["y_dir"], L2, small["strain"], True)[1]
    lam_change.append(small["V"] * np.trace(st) - np.trace(small["d"]))
model["lam"] = 21.0


def show(label, t, unit):
    v = [t[0, 0], t[1, 1], t[2, 2], t[1, 2], t[0, 2], t[0, 1]]
    print(label, " ".join(f"{x:.3f}" for x in v), unit)


at_vol = A0 ** 3 / 8
print(f"lattice constant {A0:.4f} A, atomic volume {at_vol:.3f} A^3")
print(f"C11 {C11*GPA:.2f}, C12 {C12*GPA:.2f}, C44 {C44*GPA:.2f}, K {K*GPA:.2f} GPa")
bond = mid["y"][-2] - mid["y"][-1]
print("split pair vector, 216 sites:", np.round(bond, 3), f"A, length {norm(bond):.3f} A")
print("tensor components are listed as xx yy zz yz xz xy")
for N in (64, 216, 512):
    c = data[N]
    print(f"--- {N} sites: V0 {c['V']:.2f} A^3, fixed-cell Ef {c['Ef']:.4f} eV")
    show("residual stress", c["sigma"] * GPA, "GPa")
    show("dipole P", c["P"], "eV")
    show("Omega from stress", c["s"], "A^3")
    show("Omega direct", c["d"], "A^3")
    print(f"traces: stress {np.trace(c['s']):.3f}, direct {np.trace(c['d']):.3f} A^3")
    print(f"gap norm {c['gap']:.4f} A^3 = {100*c['gap']/norm(c['d']):.2f} % of direct")
    print(f"gap parts (norms): stiffness {norm(c['stiff']):.4f},"
          f" anharmonic {norm(c['anharm']):.4f} A^3")
print(f"--- gap falls as N^-{power:.3f} between 216 and 512 sites")
show("extrapolated, stress", lim_s, "A^3")
show("extrapolated, direct", lim_d, "A^3")
tr = np.trace(lim_d)
print(f"extrapolated direct trace {tr:.3f} A^3 = {tr/at_vol:.4f} atomic volumes")
print(f"extrapolated stress trace {np.trace(lim_s):.3f} A^3")
print(f"formation volume from direct trace {tr-at_vol:.3f} A^3")
print(f"64 sites: formation volume {vf_cell:.3f}, enthalpy slope {vf_slope:.3f} A^3")
print(f"64 sites: energy slope {slope_fd:.4f}, from stress {slope_T:.4f} eV")
print("216 sites, strain error per stress step:", " ".join(f"{x:.1e}" for x in history))
print(f"216 sites, energy release {gain*1e3:.3f}, formula {gain_formula*1e3:.3f} meV")
print(f"0.1 % lattice offset, dipole error: raw {err_raw:.3f}, subtracted {err_sub:.3f} eV")
print(f"0.01 GPa pressure error, 216 sites: {mid['V']*0.01/(K*GPA):.3f} A^3 in trace")
print(f"softest force constant, 64 sites: {soft:.4f} eV/A^2")
print("vibrational change of trace, rough harmonic estimate:",
      ", ".join(f"{T} K {v:.3f}" for T, v in vib.items()), "A^3")
print(f"angular stiffness +10 %: {lam_change[0]:.3f}, -10 %: {lam_change[1]:.3f} A^3")
print("PASS")
```

Running it gives:

```
lattice constant 5.4309 A, atomic volume 20.023 A^3
C11 151.42, C12 76.42, C44 56.45, K 101.42 GPa
split pair vector, 216 sites: [ 1.747  1.747 -0.   ] A, length 2.471 A
tensor components are listed as xx yy zz yz xz xy
--- 64 sites: V0 1281.50 A^3, fixed-cell Ef 4.6151 eV
residual stress -2.969 -2.969 -2.186 -0.000 0.000 -0.644 GPa
dipole P 23.748 23.748 17.481 0.000 -0.000 5.147 eV
Omega from stress 15.867 15.867 2.480 0.000 -0.000 7.304 A^3
Omega direct 15.969 15.969 0.630 0.000 0.000 7.993 A^3
traces: stress 34.215, direct 32.567 A^3
gap norm 2.0959 A^3 = 8.30 % of direct
gap parts (norms): stiffness 1.9664, anharmonic 0.2241 A^3
--- 216 sites: V0 4325.05 A^3, fixed-cell Ef 4.4678 eV
residual stress -0.859 -0.859 -0.626 0.000 0.000 -0.191 GPa
dipole P 23.200 23.200 16.898 -0.000 -0.000 5.151 eV
Omega from stress 15.598 15.598 2.136 -0.000 -0.000 7.310 A^3
Omega direct 15.575 15.575 1.627 -0.000 -0.000 7.469 A^3
traces: stress 33.331, direct 32.777 A^3
gap norm 0.5573 A^3 = 2.28 % of direct
gap parts (norms): stiffness 0.5411, anharmonic 0.2561 A^3
--- 512 sites: V0 10251.97 A^3, fixed-cell Ef 4.4357 eV
residual stress -0.360 -0.360 -0.261 -0.000 0.000 -0.080 GPa
dipole P 23.058 23.058 16.709 0.000 -0.000 5.142 eV
Omega from stress 15.548 15.548 1.986 0.000 -0.000 7.298 A^3
Omega direct 15.538 15.538 1.771 -0.000 0.000 7.364 A^3
traces: stress 33.082, direct 32.847 A^3
gap norm 0.2343 A^3 = 0.96 % of direct
gap parts (norms): stiffness 0.2308, anharmonic 0.1032 A^3
--- gap falls as N^-1.004 between 216 and 512 sites
extrapolated, stress 15.512 15.512 1.876 0.000 -0.000 7.289 A^3
extrapolated, direct 15.511 15.511 1.876 -0.000 0.000 7.287 A^3
extrapolated direct trace 32.899 A^3 = 1.6430 atomic volumes
extrapolated stress trace 32.900 A^3
formation volume from direct trace 12.876 A^3
64 sites: formation volume 12.709, enthalpy slope 12.708 A^3
64 sites: energy slope -52.5120, from stress -52.5116 eV
216 sites, strain error per stress step: 2.3e-02 1.5e-03 1.1e-04 6.0e-06 1.5e-06
216 sites, energy release 95.326, formula 95.619 meV
0.1 % lattice offset, dipole error: raw 14.481, subtracted 0.309 eV
0.01 GPa pressure error, 216 sites: 0.426 A^3 in trace
softest force constant, 64 sites: 0.2351 eV/A^2
vibrational change of trace, rough harmonic estimate: 0 K -0.990, 300 K -2.811, 1300 K -11.488 A^3
angular stiffness +10 %: 3.659, -10 %: -3.973 A^3
PASS
```
